# Thermal film stress when the stiffness depends on temperature: test program

```python
"""
Result under test: a thermoelastic film with temperature-dependent stiffness
has the stress  sigma = M(T_final) * e_final,  not the sum of M(T) * de.
  M : isothermal biaxial modulus,  e : elastic in-plane strain (tension > 0),
  de: strain increment from the expansion coefficients of unstressed materials.
Part 1 tests this on a classical anharmonic chain, whose force follows from
its partition function. Bond potential: V = a x^2/2 - g x^3/3 + b x^4/4,
x = bond extension (angstrom), V in eV, force in eV/angstrom.
Part 2 is a GaN film on silicon with rough typical parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

KB = constants.k / constants.e            # eV/K
T_HOT, T_COLD = 1300.0, 300.0             # K

# ---------------- Part 1: chain from its partition function ----------------
A2, B4 = 5.0, 100.0                       # eV/A^2, eV/A^4
x = np.linspace(-0.9, 0.9, 3001)


def moments(force, temp, g):
    """Mean bond extension and its variance at given force and temperature."""
    energy = A2 * x**2 / 2 - g * x**3 / 3 + B4 * x**4 / 4 - force * x
    w = np.exp(-(energy - energy.min()) / (KB * temp))
    w /= w.sum()
    mean = (w * x).sum()
    return mean, (w * (x - mean)**2).sum()


def force_at(length, temp, g):
    """True force of the chain held at a given mean bond extension."""
    return brentq(lambda f: moments(f, temp, g)[0] - length,
                  -0.5, 0.5, xtol=1e-15, rtol=1e-13)


def path_sum(y, z):
    """Trapezoidal integral of y dz along a path."""
    return float(np.sum(0.5 * (y[1:] + y[:-1]) * np.diff(z)))


def clamp_and_cool(g):
    """Clamp force-free at T_HOT, cool to T_COLD at fixed length."""
    temps = np.linspace(T_HOT, T_COLD, 401)
    data = np.array([moments(0.0, t, g) for t in temps])
    free_length = data[:, 0]
    stiffness = KB * temps / data[:, 1]
    elastic = free_length[0] - free_length
    true_force = force_at(free_length[0], T_COLD, g)
    return temps, stiffness, elastic, true_force


G3 = 2.0                                  # eV/A^3
temps, stiff, elastic, f_true = clamp_and_cool(G3)
f_final = stiff[-1] * elastic[-1]
f_naive = path_sum(stiff, elastic)
f_missing = path_sum(elastic, stiff)
dev_full = f_final / f_true - 1
assert abs(dev_full) < 2e-3               # only nonlinear elasticity remains
assert abs(f_naive / f_true - 1) > 0.05   # the naive sum fails clearly
assert abs((f_true - f_naive) / f_missing - 1) < 0.02

# The remaining deviation must vanish as the square of the asymmetry g.
_, s_half, e_half, f_half = clamp_and_cool(G3 / 2)
dev_half = s_half[-1] * e_half[-1] / f_half - 1
assert 3.5 < dev_full / dev_half < 4.5

# Fixed elastic extension, changed temperature: force must follow stiffness.
hold = 2e-4                               # angstrom
hold_cold = force_at(moments(0, T_COLD, G3)[0] + hold, T_COLD, G3)
hold_hot = force_at(moments(0, T_HOT, G3)[0] + hold, T_HOT, G3)
hold_ratio = hold_hot / hold_cold
assert abs(hold_ratio / (stiff[0] / stiff[-1]) - 1) < 2e-3
assert abs(hold_ratio - 1) > 0.1

# Maxwell relation: expansion changes with load as compliance does with T.
t_mid, dt, df = 800.0, 1.0, 1e-3


def expansion(force):
    return (moments(force, t_mid + dt, G3)[0]
            - moments(force, t_mid - dt, G3)[0]) / (2 * dt)


def compliance(temp):
    return moments(0.0, temp, G3)[1] / (KB * temp)


maxwell_left = (expansion(df) - expansion(-df)) / (2 * df)
maxwell_right = (compliance(t_mid + dt) - compliance(t_mid - dt)) / (2 * dt)
assert abs(maxwell_left / maxwell_right - 1) < 2e-3

# Increments repaired by using the expansion of the loaded chain.
f_repaired = 0.0
for i in range(len(temps) - 1):
    k_mid = 0.5 * (stiff[i] + stiff[i + 1])
    f_mid = f_repaired
    for _ in range(2):
        growth = (moments(f_mid, temps[i + 1], G3)[0]
                  - moments(f_mid, temps[i], G3)[0])
        f_next = f_repaired - k_mid * growth
        f_mid = 0.5 * (f_repaired + f_next)
    f_repaired = f_next
assert abs(f_repaired / f_true - 1) < 3e-3

# ---------------- Part 2: GaN film on silicon (rough values) ----------------
C11, C12, C13, C33 = 390.0, 145.0, 105.0, 400.0    # GPa at 300 K
SOFTENING = 5e-5                                    # 1/K, all constants alike
ALPHA_F, ALPHA_S = 5.6e-6, 3.6e-6                   # 1/K, illustrative constants
# Silicon's real mean over this range is about a tenth higher, which lowers
# the film stress by about a sixth.
TOUGHNESS, Z_CRACK = 4.0, 2.0                       # J/m^2, dimensionless
# This Z suits a film on an elastically identical substrate. It is larger for
# GaN on silicon, which by itself makes the crack thickness smaller. The lower
# stress from silicon's real expansion acts the other way.
M_SUB, H_SUB = 230.0, 700e3                         # GPa for Si(111), nm
HEAT = 3.0e6                                        # J/(m^3 K), held fixed
B_PRIME = 4.0                                       # pressure slope of B
T_USE, GROWTH_STRAIN = 450.0, -1e-3

m_cold = C11 + C12 - 2 * C13**2 / C33
e_plane = C11 - C13**2 / C33
s = np.linalg.inv(np.array([[C11, C12, C13], [C12, C11, C13],
                            [C13, C13, C33]]))
assert abs(m_cold * (s[0, 0] + s[0, 1]) - 1) < 1e-12
assert abs(e_plane * (s[0, 0]**2 - s[0, 1]**2) / s[0, 0] - 1) < 1e-12


def modulus(temp):
    return m_cold * (1 - SOFTENING * (temp - T_COLD))


d_alpha, d_temp = ALPHA_F - ALPHA_S, T_HOT - T_COLD
strain = d_alpha * d_temp
m_hot = modulus(T_HOT)
sig_true = m_cold * strain
sig_naive = quad(lambda t: modulus(t) * d_alpha, T_COLD, T_HOT)[0]
assert abs(sig_naive / (sig_true * (1 - SOFTENING * d_temp / 2)) - 1) < 1e-10

# Same total mismatch, but more of it gathered at low temperature.
def skewed(t):
    return d_alpha * (1 + 0.5 * (800.0 - t) / 500.0)


strain_skew = quad(skewed, T_COLD, T_HOT)[0]
sig_skew = quad(lambda t: modulus(t) * skewed(t), T_COLD, T_HOT)[0]
assert abs(strain_skew / strain - 1) < 1e-10

# Stiffness gained through parallel links, each born unstressed.
n_links = 4000
birth_temp = T_HOT - (np.arange(n_links) + 0.5) * d_temp / n_links
birth_strain = d_alpha * (T_HOT - birth_temp)
link = (m_cold - m_hot) / n_links
sig_links = m_hot * strain + np.sum(link * (strain - birth_strain))
assert abs(sig_links / sig_naive - 1) < 1e-6


def crack_thickness(stress_gpa, z=Z_CRACK):
    """Critical thickness in nm from z * stress^2 * h / e_plane = toughness."""
    return TOUGHNESS * e_plane * 1e9 / (z * (stress_gpa * 1e9)**2) * 1e9


h_true, h_naive = crack_thickness(sig_true), crack_thickness(sig_naive)
assert h_naive > h_true

# Neglected: wafer bending, from force and moment balance of the bilayer.
zf = (H_SUB + h_true) / 2
kf = m_cold * h_true
balance = np.array([
    [M_SUB * H_SUB + kf, kf * zf],
    [kf * zf, M_SUB * H_SUB**3 / 12 + kf * (zf**2 + h_true**2 / 12)]])
shift, curvature = np.linalg.solve(balance, [-kf * strain, -kf * zf * strain])
bending = -(shift + curvature * zf) / strain
assert abs(bending / (4 * kf / (M_SUB * H_SUB)) - 1) < 0.05

# Neglected: modulus falling with strain, estimated from the pressure slope.
volume_per_strain = 2 - 2 * C13 / C33
nonlinear = 0.5 * B_PRIME * volume_per_strain * strain

# Neglected: ratio of lengths against difference of expansions.
# The mean coefficients are taken here per length at T_HOT. Taken per length
# at T_COLD, as is usual, they make the length-ratio strain slightly smaller.
ratio_strain = (1 - ALPHA_S * d_temp) / (1 - ALPHA_F * d_temp) - 1
measure = ratio_strain / strain - 1

# Neglected: adiabatic against isothermal modulus, from the free energy.
e, t, al, c, m0, m1, t0 = sp.symbols("e t al c m0 m1 t0", positive=True)
m_sym = m0 - m1 * (t - t0)
free = m_sym * (e - al * (t - t0))**2 - c * t * (sp.log(t) - 1)
stress, entropy = sp.diff(free, e) / 2, -sp.diff(free, t)
m_adiabatic = (sp.diff(stress, e) - sp.diff(stress, t)
               * sp.diff(entropy, e) / sp.diff(entropy, t))
m_adiabatic = m_adiabatic.subs(e, al * (t - t0))
assert sp.simplify(m_adiabatic / m_sym
                   - c / (c - 2 * m_sym * al**2 * t)) == 0


def adiabatic_excess(temp):
    coupling = 2 * modulus(temp) * 1e9 * ALPHA_F**2 * temp
    return HEAT / (HEAT - coupling) - 1


to_ev = 1e9 / constants.e * 1e-30         # GPa -> eV/angstrom^3

print("CHAIN (a=%.0f eV/A^2, g=%.0f eV/A^3, b=%.0f eV/A^4)" % (A2, G3, B4))
print("stiffness at 1300 K: %.4f eV/A^2" % stiff[0])
print("stiffness at 300 K: %.4f eV/A^2" % stiff[-1])
print("elastic extension at 300 K: %.4e A" % elastic[-1])
print("true force: %.5e eV/A" % f_true)
print("final stiffness x extension: %.5e eV/A" % f_final)
print("naive sum: %.5e eV/A" % f_naive)
print("missing term: %.5e eV/A" % f_missing)
print("repaired increments: %.5e eV/A" % f_repaired)
print("deviation of final-stiffness law: %.4f %%" % (100 * dev_full))
print("same with g halved: %.4f %%" % (100 * dev_half))
print("error of naive sum: %.2f %%" % (100 * (f_naive / f_true - 1)))
print("held extension: %.1e A" % hold)
print("force ratio hot/cold, held extension: %.4f" % hold_ratio)
print("stiffness ratio hot/cold: %.4f" % (stiff[0] / stiff[-1]))
print("Maxwell, d(expansion)/d(force): %.4e A^2/(eV K)" % maxwell_left)
print("Maxwell, d(compliance)/dT: %.4e A^2/(eV K)" % maxwell_right)
print("FILM: GaN on Si, %.0f K to %.0f K" % (T_HOT, T_COLD))
print("C11, C12, C13, C33: %.0f %.0f %.0f %.0f GPa" % (C11, C12, C13, C33))
print("softening: %.1e 1/K" % SOFTENING)
print("expansion film, substrate: %.1e %.1e 1/K" % (ALPHA_F, ALPHA_S))
print("M at 300 K: %.1f GPa" % m_cold)
print("M at 1300 K: %.1f GPa" % m_hot)
print("plane-strain modulus: %.1f GPa" % e_plane)
print("elastic strain: %.3e" % strain)
print("true stress: %.4f GPa = %.3e eV/A^3" % (sig_true, sig_true * to_ev))
print("naive stress: %.4f GPa" % sig_naive)
print("naive stress error: %.2f %%" % (100 * (sig_naive / sig_true - 1)))
print("stress using hot modulus: %.4f GPa" % (m_hot * strain))
print("naive stress, skewed mismatch: %.4f GPa" % sig_skew)
print("stress, links born unstressed: %.4f GPa" % sig_links)
print("false stress after loop: %.4f GPa" % ((m_cold - m_hot) * strain))
print("toughness: %.1f J/m^2, Z: %.1f" % (TOUGHNESS, Z_CRACK))
print("crack thickness, true: %.0f nm" % h_true)
print("crack thickness, naive: %.0f nm" % h_naive)
print("thickness error: %.2f %%" % (100 * (h_naive / h_true - 1)))
print("crack thickness, Z = 2.5: %.0f nm" % crack_thickness(sig_true, 2.5))
print("stress at %.0f K: %.4f GPa"
      % (T_USE, modulus(T_USE) * d_alpha * (T_HOT - T_USE)))
print("growth strain: %.1e" % GROWTH_STRAIN)
print("its stress at 1300 K: %.4f GPa" % (m_hot * GROWTH_STRAIN))
print("its stress at 300 K: %.4f GPa" % (m_cold * GROWTH_STRAIN))
print("NEGLECTED EFFECTS")
print("substrate: M %.0f GPa, %.0f nm thick" % (M_SUB, H_SUB))
print("bending lowers stress by: %.2f %%" % (100 * bending))
print("pressure slope of bulk modulus: %.1f" % B_PRIME)
print("nonlinearity lowers stress by: %.2f %%" % (100 * nonlinear))
print("length-ratio strain, hot reference length, is larger by: %.2f %%" % (100 * measure))
print("heat capacity: %.1e J/(m^3 K)" % HEAT)
print("adiabatic M excess, 300 K: %.2f %%" % (100 * adiabatic_excess(T_COLD)))
print("adiabatic M excess, 1300 K: %.2f %%" % (100 * adiabatic_excess(T_HOT)))
print("expansion-difference error of equal size: %.1e 1/K"
      % (d_alpha * (1 - sig_naive / sig_true)))
print("stress change for 10 %% in that difference: %.4f GPa"
      % (0.1 * sig_true))
print("done: every assertion held")
```

Printed output:

```
CHAIN (a=5 eV/A^2, g=2 eV/A^3, b=100 eV/A^4)
stiffness at 1300 K: 8.3665 eV/A^2
stiffness at 300 K: 6.1405 eV/A^2
elastic extension at 300 K: 1.4444e-03 A
true force: 8.86740e-03 eV/A
final stiffness x extension: 8.86947e-03 eV/A
naive sum: 1.03112e-02 eV/A
missing term: -1.44171e-03 eV/A
repaired increments: 8.86863e-03 eV/A
deviation of final-stiffness law: 0.0234 %
same with g halved: 0.0058 %
error of naive sum: 16.28 %
held extension: 2.0e-04 A
force ratio hot/cold, held extension: 1.3625
stiffness ratio hot/cold: 1.3625
Maxwell, d(expansion)/d(force): -3.9236e-05 A^2/(eV K)
Maxwell, d(compliance)/dT: -3.9236e-05 A^2/(eV K)
FILM: GaN on Si, 1300 K to 300 K
C11, C12, C13, C33: 390 145 105 400 GPa
softening: 5.0e-05 1/K
expansion film, substrate: 5.6e-06 3.6e-06 1/K
M at 300 K: 479.9 GPa
M at 1300 K: 455.9 GPa
plane-strain modulus: 362.4 GPa
elastic strain: 2.000e-03
true stress: 0.9597 GPa = 5.990e-03 eV/A^3
naive stress: 0.9358 GPa
naive stress error: -2.50 %
stress using hot modulus: 0.9118 GPa
naive stress, skewed mismatch: 0.9398 GPa
stress, links born unstressed: 0.9358 GPa
false stress after loop: 0.0480 GPa
toughness: 4.0 J/m^2, Z: 2.0
crack thickness, true: 787 nm
crack thickness, naive: 828 nm
thickness error: 5.19 %
crack thickness, Z = 2.5: 630 nm
stress at 450 K: 0.8097 GPa
growth strain: -1.0e-03
its stress at 1300 K: -0.4559 GPa
its stress at 300 K: -0.4799 GPa
NEGLECTED EFFECTS
substrate: M 230 GPa, 700000 nm thick
bending lowers stress by: 0.93 %
pressure slope of bulk modulus: 4.0
nonlinearity lowers stress by: 0.59 %
length-ratio strain, hot reference length, is larger by: 0.56 %
heat capacity: 3.0e+06 J/(m^3 K)
adiabatic M excess, 300 K: 0.30 %
adiabatic M excess, 1300 K: 1.25 %
expansion-difference error of equal size: 5.0e-08 1/K
stress change for 10 % in that difference: 0.0960 GPa
done: every assertion held
```
